The Persistent Spin Helix at Equal Rashba and Dresselhaus Strengths

**1. Two spin lifetimes in one well**

Take a two-dimensional electron gas with effective mass 0.067 free-electron masses, density 2×10¹¹ cm⁻² and mobility 2×10⁴ cm²/Vs. Its Rashba and Dresselhaus couplings both have strength 0.30 meV nm. In the model below, a uniform spin polarization along the well normal decays in 62.5 ps. A polarization that turns in space with a period of 6.0 μm lives for 15 ns, even though this second figure includes a disturbing cubic spin-orbit term that the first leaves out. Why does a spatial pattern outlive the uniform normal polarization by a factor of about 250, and what fixes its period?

**2. Hamiltonian and conventions**

The well is a (001) layer of a zinc-blende crystal, with x and y along the cubic axes. For one electron

H = p²/2m + α(k_y σ_x − k_x σ_y) + β(k_x σ_x − k_y σ_y) + V(r), k = p/ħ.

The σ's are Pauli matrices with eigenvalues ±1, and α and β are energies times lengths. The factor 4 found below belongs to this definition. The mass is constant, α and β are uniform, and V is any spin-independent function of position, such as the potential of impurities. There is no magnetic field.

Set β = α > 0. Collecting the coefficients of σ_x and σ_y gives

H_so = α[(k_x + k_y)σ_x − (k_x + k_y)σ_y] = α(k_x + k_y)(σ_x − σ_y).

Introduce the diagonal coordinates and spin components

u = (x + y)/√2, n = (x − y)/√2,
σ_u = (σ_x + σ_y)/√2, σ_n = (σ_x − σ_y)/√2.

Each bracket in H_so supplies a factor √2, so

H_so = 2α k_u σ_n.

The spin-orbit field points along the fixed axis n for every k; only its size and sign vary. Hence σ_n is conserved. The helix involves the other two spin components.

**3. The wavevector from the bands**

Without V, the states with σ_n = s = ±1 have energies

E_s(k) = ħ²(k_u² + k_n²)/2m + 2αs k_u.

Seek a shift q along u that carries the s = −1 band onto the s = +1 band:

E₊(k_u − q, k_n) = E₋(k_u, k_n).

The k_n terms cancel, leaving

ħ²(q² − 2qk_u)/2m + 2α(k_u − q) + 2αk_u = 0.

Multiply by 2m/ħ² and write Q = 4mα/ħ²:

q² − 2qk_u + 2Qk_u − Qq = (q − Q)(q − 2k_u) = 0.

The root q = 2k_u differs from state to state; it reflects k_u into −k_u. The other root serves every state:

Q = 4mα/ħ².

A further shift q_n across the helix would add ħ²(q_n² − 2q_n k_n)/2m, which vanishes for all k_n only if q_n = 0. The common shift therefore lies along u, the [110] direction.

For the example, ħ²/m = 1137.3 meV nm², so

Q = 4 × 0.30/1137.3 nm⁻¹ = 1.055×10⁻³ nm⁻¹ = 1.055 μm⁻¹,
2π/Q = 5955 nm ≈ 6.0 μm.

A numerical search for the shift, made by diagonalizing the original H at |k| = 0.1 nm⁻¹ in six directions, returns the same Q. With β lowered to 0.6α, the shifts needed in three directions spread by 8.8 % of their mean. No single wavevector then connects the bands.

**4. Removing the spin-orbit term by a rotation**

The band argument does not cover V. To include it, write the spin-orbit term as (2α/ħ)p_u σ_n and complete the square. Since σ_n² = 1 and σ_n commutes with p_u,

(p_u + ħQσ_n/2)²/2m = p_u²/2m + (ħQ/2m)p_u σ_n + ħ²Q²/8m.

The middle term is the required one if ħQ/2m = 2α/ħ, which again gives Q = 4mα/ħ². The last term is then 2mα²/ħ², and

H = [(p_u + ħQσ_n/2)² + p_n²]/2m + V − 2mα²/ħ².

Now define the position-dependent spin rotation

U = exp(−iQuσ_n/2).

As p_u = −iħ∂/∂u,

U†p_u U = p_u − iħU†(∂U/∂u) = p_u − ħQσ_n/2.

This cancels the addition to p_u. The operators p_n and V commute with U, so

H₀ = U†HU = p²/2m + V − 2mα²/ħ².

No spin operator is left. All three spin components are conserved in the rotated frame, whatever the form of V. The constant is 2 × 0.30²/1137.3 meV = 1.6×10⁻⁴ meV in the example.

This predicts that the levels of H are the spinless levels, each doubled and lowered by 2mα²/ħ². In a periodic box U must also be periodic. For such a box with a smooth two-dimensional potential, in units ħ = m = 1 and with α = 0.5, the lowest eight levels agree with the prediction to 6.5×10⁻⁹.

**5. The conserved operator**

The unit vectors e_u, e_z, e_n form a right-handed triad in this order, so σ_u σ_z = iσ_n and cyclically. Therefore

[σ_n, σ_u] = 2iσ_z, [σ_n, σ_z] = −2iσ_u.

For T₊ = (σ_u + iσ_z)/2 these give

[σ_n, T₊] = (2iσ_z + 2σ_u)/2 = 2T₊.

Equivalently σ_n T₊ = T₊(σ_n + 2), and a function of σ_n obeys f(σ_n)T₊ = T₊f(σ_n + 2). Transform T₊ back to the original frame:

C = UT₊U† = T₊ exp[−iQu(σ_n + 2)/2] exp(iQuσ_n/2) = exp(−iQu)T₊.

Since H = UH₀U† and H₀ contains no spin operator,

[H, C] = U[H₀, T₊]U† = 0.

This is the conservation law. The Hermitian combination (C − C†)/i shows what is conserved:

A = σ_z cos Qu − σ_u sin Qu.

Its expectation value is a Fourier component of the spin density, summed over the whole plane. The law does not freeze the local density: a helix confined to a small region can still spread.

For many electrons, use the sum of C over all of them. The product of their rotations U leaves any interaction that depends on positions alone unchanged, so the sum is conserved too. In a two-electron calculation on a line, the commutator of H with this sum was 3.9×10⁻¹⁵ relative to H times the sum, both acting on a trial state. When the interaction was multiplied by the product of the two σ_n's, it rose to 0.224.

A wave packet followed for 4 time units in the two-dimensional potential of part 4, with ħ = m = 1 as there, shows the same selectivity. The expectation value of C starts with modulus 0.294 and changes by at most 4×10⁻¹⁴. With β halved, and the packet, potential and Q held fixed, it changes by up to 0.363. This exceeds the starting modulus because a complex amplitude can turn as well as shrink. At equal strengths the component of opposite helicity changes by up to 0.358, and the total z spin falls from 1 to slightly below zero. Conservation thus singles out one sense of rotation.

**6. Shape of the helix and its classical picture**

Let the rotated-frame spin point along +z everywhere. The same algebra with Q reversed gives

U†(σ_u + iσ_z)U = exp(iQu)(σ_u + iσ_z).

In the chosen state ⟨σ_u⟩ = 0 and ⟨σ_z⟩ = 1, so the original spin components per electron satisfy

s_u + is_z = i exp(iQu),
s_u = −sin Qu, s_z = cos Qu.

The spin turns in the plane of u and z as one moves along u, and is constant along n.

The classical reading starts from H_so = (ħ/2)Ω·σ, which gives precession about n at the rate Ω = 4αk_u/ħ. The electron moves along u at v_u = ħk_u/m. The angle turned per distance is

Ω/v_u = 4mα/ħ² = Q.

A fast electron precesses faster in the same proportion, and an electron that turns back unwinds its rotation. The angle depends on the net displacement along u, not on the path. Scattering moves electrons around, but each arrives with the spin direction that the helix already has at that place. This picture drops the spin-dependent part of the velocity, 2ασ_n/ħ, which is Q/2k_F ≈ 0.5 % of the Fermi velocity here. The operator derivation does not drop it.

**7. Other signs and unequal strengths**

For β = −α the spin-orbit term becomes

α(k_y − k_x)(σ_x + σ_y) = −2αk_n σ_u.

The helix now runs along n, with the same magnitude of wavevector. Reversing the signs of both α and β reverses the sense of rotation, so in general |Q| = 4m|α|/ħ².

For arbitrary α and β, the coefficients of σ_x and σ_y are αk_y + βk_x and −(αk_x + βk_y). With φ the angle of k from x, the sum of their squares is

k²(α² + β² + 2αβ sin 2φ).

The spin splitting is twice the root. Along u, where φ = 45°, it equals 2(α + β)k. Rashba coupling alone gives 2αk and a ballistic precession wavevector 2mα/ħ²; the equal Dresselhaus part doubles this to 4mα/ħ². With Rashba coupling alone, however, the axis turns with k, and scattering makes every pattern decay. With the example's values and β = 0, the longest-lived one lasts about 0.6 ns.

**8. Why the uniform spin decays**

In the rotated frame the spin is carried by electrons that feel no spin-orbit force, so its density diffuses with the particle diffusion constant D. A pattern of the helix's sense with wavevector q along u appears there with wavevector q − Q, and decays at the rate

1/T(q) = D(q − Q)².

This holds when the mean free path is far below the pattern's period in the rotated frame, 2π/|q − Q|. A uniform z spin has q = 0 and decays at the rate DQ².

In the example the Fermi wavevector is k_F = 0.1121 nm⁻¹, the Fermi velocity 193.7 nm/ps and the scattering time τ = 0.762 ps. The mean free path is 148 nm, far below the period. Hence

D = v_F²τ/2 = 193.7² × 0.762/2 nm²/ps ≈ 1.43×10⁴ nm²/ps = 143 cm²/s,
DQ² = 1.43×10⁴ × (1.055×10⁻³)² ps⁻¹ ≈ 0.0159 ps⁻¹.

The lifetime is about 63 ps. A more complete description follows the spin s carried by each direction of motion, with s̄ its average over directions:

∂s/∂t + v_u ∂s/∂u = Ω×s − (s − s̄)/τ.

This spin kinetic equation, which also keeps the motion between collisions, gives 62.5 ps. For the helix itself q = Q, and the ideal model gives no decay.

**9. The cubic term and the finite helix lifetime**

The crystal that supplies the Dresselhaus term also supplies a cubic one. With coefficient γ and mean squared wavevector ⟨k_z²⟩ across the well, the two together are

γ[k_x(⟨k_z²⟩ − k_y²)σ_x − k_y(⟨k_z²⟩ − k_x²)σ_y].

The identities

k_x k_y² = k³(cos φ − cos 3φ)/4, k_x² k_y = k³(sin φ + sin 3φ)/4

split the cubic part into

−β₃(k_x σ_x − k_y σ_y) + β₃k(cos 3φ σ_x + sin 3φ σ_y), β₃ = γk²/4.

The first piece lowers the linear strength from β₁ = γ⟨k_z²⟩ to β = β₁ − β₃. The condition for the helix is therefore β₁ − β₃ = α at the Fermi level. The second piece remains as a precession vector in the xy plane, of size Ω₃ = 2β₃k_F/ħ and direction angle 3φ.

To find its effect, let scattering be isotropic. Between collisions a spin s̄ acquires the deviation τΩ×s̄, on which the same field acts again. To leading order in the precession angle per scattering time,

ds̄/dt = τ⟨Ω×(Ω×s̄)⟩ = τ⟨Ω(Ω·s̄) − Ω²s̄⟩,

averaged over directions of motion. For the helix, the linear precession is cancelled by the drift of electrons along u, as part 6 showed. The third harmonic remains. Its x and y components each have mean square Ω₃²/2 and are uncorrelated. A z spin then decays at the rate τΩ₃², and an in-plane spin at half that rate. The helix spends equal weight on both, so its rate is the mean:

1/T_helix = (3/4)τΩ₃² = 3β₃²k_F²τ/ħ².

The difference between the two local rates feeds the opposite helicity. That component decays at D(2Q)², nearly a thousand times faster than the helix here, so its back-action is negligible.

Since Qv_F = 4αk_F/ħ, the uniform rate DQ² equals (4αk_F/ħ)²τ/2. The ratio of lifetimes is

T_helix/T_uniform = 8α²/(3β₃²).

With γ = 10 meV nm³, β₃ = 10 × 0.1121²/4 = 0.0314 meV nm, or 10.5 % of α. The ratio is about 243, and with 1/DQ² = 62.85 ps it gives 243 × 62.85 ps ≈ 15.3 ns. The kinetic equation gives a ratio of 246 and a lifetime of 15.35 ns. The small difference is of the size expected from the neglected higher orders, as the precession angle per scattering time is 0.156 rad. This answers the opening question: the ratio is finite because β₃ is, and large because β₃ is small beside α. The comparison is with a uniform spin along z. A uniform spin along n, conserved in the ideal model, decays only at the in-plane rate τΩ₃²/2 and lasts about 23 ns, longer than the helix.

**10. The numbers beside a real well**

These parameters are rough values in the regime of a GaAs quantum well. The mobility is low for a clean modulation-doped well, and it keeps the motion diffusive. The required β₁ = 0.3314 meV nm needs ⟨k_z²⟩ = 0.0331 nm⁻². Impenetrable walls would give a width of 17.3 nm. A 250 meV barrier, with the same mass inside and outside, gives 12.3 nm, so wave-function penetration matters for the design. Both widths are for a flat well, which by its symmetry has no Rashba coupling. An electric field of about 6 mV/nm, roughly what α = 0.30 meV nm needs in GaAs, raises ⟨k_z²⟩ by about 10 % in the 12.3 nm well. Left uncorrected, that would cut the lifetime of a pattern held at the original Q to about 7.4 ns; the longest-lived pattern shifts to a slightly different wavevector and lasts about 11 ns. Width and field must therefore be chosen together, and in this field the match needs about 13.8 nm. The field is about twice the largest that the electrons' own charge can produce at this density, 2.8 mV/nm, so it requires a gate or further fixed charge.

Tuning is imperfect in practice. If α is 10 % too large, with β₁ and the pattern's wavevector held fixed, the lifetime falls to 8.0 ns. At 10 K, electrons lying kT = 0.86 meV above the Fermi energy of 7.15 meV have a larger β₃ and are slightly detuned; taken alone at the same τ, their lifetime is 10.8 ns. Averaging the decay rate over the thermal spread of energies at 10 K, again at fixed τ, gives a lifetime of about 13 ns.

The mass also grows with energy. In the two-band relation E(1 + E/E_g) = ħ²k²/2m, differentiation gives

ħ²k/(dE/dk) = m(1 + 2E/E_g).

With E = 23.7 + 7.15 meV, the sum of the subband and Fermi energies, and a gap E_g of 1500 meV, the increase is about 4 %. At fixed α this raises Q by about 4 % and shortens the period to about 5.7 μm. In the flat 12.3 nm well the second subband lies 69 meV above the first. The field and a matching change of width shift this by several meV, but the second subband stays practically empty.

Electron-electron collisions conserve the helix but add to the scattering that enters τ. Their time, ħE_F/(kT)² to order of magnitude, is 6 ps, against 0.76 ps from the mobility. They would shorten τ by something like a tenth and lengthen the helix lifetime in proportion.

Measured helix lifetimes in GaAs wells are, very roughly, a nanosecond. They cannot be compared directly with the 15 ns found here, because the rate 3β₃²k_F²τ/ħ² depends strongly on the sample. It is proportional to τ and, since β₃ grows as k_F², to the cube of the density; doubling the density alone, with the strengths matched again, shortens the lifetime eightfold. Real wells also break the assumption of uniform α, because the dopant charges make the electric field vary from place to place. No constant Q then removes the spin-orbit term. That effect is not sized here, so 15 ns should be read as the lifetime set by the cubic term for electrons at the Fermi energy, in an otherwise ideal well with isotropic scattering. The mobility fixes only how fast the first harmonic of the electrons' directions relaxes, whereas the decay caused by the cubic term depends on the third. Dopants set back from the well scatter mainly through small angles, which relaxes the third harmonic faster. At the same mobility the lifetime is then longer, by up to a factor of nine in the small-angle limit. The period is the firmer result, since it depends on m and α alone once the strengths are matched.

The remaining values are listed in the numerical output.

Calculated quantities

```
effective mass: 0.067 m_e
Rashba strength alpha: 0.30 meV nm
hbar^2/m: 1137.3 meV nm^2
helix wavevector Q: 1.0551e-03 1/nm = 1.055 1/um
helix period: 5955 nm = 5.95 um
energy shift 2 m alpha^2/hbar^2: 1.583e-04 meV
Q from band search, mean: 1.0551e-03 1/nm
shift spread at beta=0.6 alpha: 8.8 %
model (hbar=m=1) spectrum error: 6.5e-09
model helix amplitude at start: 0.294
its largest change, beta=alpha: 3.9e-14
its largest change, beta=alpha/2: 0.363
opposite helicity, largest change: 0.358
uniform z spin, largest change from 1: 1.064
two-electron relative commutator: 3.9e-15
same, spin-dependent interaction: 0.224
electron density: 2.0e+11 cm^-2
mobility: 2.0e+04 cm^2/Vs
temperature: 10 K
Fermi wavevector: 0.1121 1/nm
Fermi energy: 7.15 meV
thermal energy kT: 0.862 meV
scattering time: 0.762 ps
Fermi velocity: 193.7 nm/ps
mean free path: 148 nm
k_F times mean free path: 16.5
diffusion constant: 143 cm^2/s
largest spin splitting: 0.135 meV
precession angle per scattering time: 0.156 rad
uniform spin lifetime, no cubic term: 62.5 ps
cubic coefficient gamma: 10.0 meV nm^3
third-harmonic strength beta3: 0.0314 meV nm
beta3/alpha: 10.5 %
bare linear strength beta1: 0.3314 meV nm
helix lifetime, kinetic equation: 15.35 ns
helix lifetime, formula: 15.28 ns
helix/uniform lifetime ratio: 246
angle mesh 24 to 48, relative shift: 3.4e-12
helix lifetime, alpha 10 % too large: 8.00 ns
helix lifetime at E_F + kT: 10.78 ns
needed mean kz^2: 0.03314 1/nm^2
barrier height: 250 meV
well width, finite barrier: 12.3 nm
well width, hard walls: 17.3 nm
ground subband energy: 23.7 meV
second subband above first: 68.9 meV
band gap used: 1500 meV
nonparabolic increase of m and Q: 4.1 %
electron-electron time, order only: 6 ps
```
